Maximum size of capillary clusters of flexible nanopillars

**Result**

Round pillars of diameter d, height h and Young's modulus E stand on a square lattice of period p, with gaps g = p − d. They are drying from a liquid of surface tension γ that wets them completely. I assume that joined pillars keep their square order and stay in contact near their tops, and that the gaps below are free of liquid. This is an idealized limit, which ordinary pillar arrays do not reach (section 9). Define the dimensionless number

Λ = γh⁴/(E d³ g²).

For large clusters, the largest square cluster whose two equal halves lower their energy by joining contains

N_max = (36Λ/π)^(2/3) ∝ γ^(2/3) h^(8/3) E^(−2/3) d^(−2) g^(−4/3)

pillars. The energies to compare are those of the cluster and of its two halves. Comparing the cluster with upright, separate pillars gives a different size, proportional to Λ. That is a break-even size, and a cluster so large would lower its energy by dividing.

**1. One bent pillar**

Take a slender pillar clamped at z = 0. Its top has moved sideways by u, and contact with neighbours keeps it vertical above a height s. For small slopes the bending energy is (EI/2)∫y″² dz, with I = πd⁴/64 for a circular section. No side force acts between 0 and s, so y⁗ = 0 there and y is a cubic. The conditions y = y′ = 0 at the base and y = u, y′ = 0 at s give

y = u(3ζ² − 2ζ³), ζ = z/s,
y″ = (6u/s²)(1 − 2ζ).

Since ∫₀¹(1 − 2ζ)² dζ = 1/3, the energy is

U = (EI/2)(36u²/s⁴)(s/3) = 6EIu²/s³. (1)

This is the least energy for the given end conditions. Adding a deflection v that vanishes with its slope at both ends adds the positive term (EI/2)∫v″² dz, while the cross term EI∫y″v″ dz vanishes after two integrations by parts.

**2. Two pillars**

Let two neighbours touch above s. By symmetry each moves g/2, so the bending energy is

2 · 6EI(g/2)²/s³ = 3EIg²/s³.

The surface energy needs a statement about the liquid. I consider the late stage of drying: the bulk liquid has gone, every pillar keeps a thin film, and touching pillars hold liquid between them. The solid is wet before and after contact, so only the liquid–air area changes. I take the menisci between touching pillars as flat, which means zero pressure difference across them. With zero contact angle a flat meniscus meets the cylinders tangentially, and the liquid–air outline is the convex hull of the circles.

Two separate circles have total perimeter 2πd. The hull of two touching circles has two half circles and two straight pieces of length d, in all πd + 2d. Contact therefore saves (π − 2)d of perimeter, and the energy relative to separate pillars is

ΔE(s) = 3EIg²/s³ − γ(π − 2)d(h − s). (2)

The first term favours a high junction, the second a low one. The end caps are neglected, which suits slender pillars. The model also keeps the pillars in contact above the junction and leaves the gap below it dry. These are separate assumptions. With flat menisci, liquid filling a gap of width x between two lone pillars changes the outline from 2πd to πd + 2(d + x). This saves surface where x < (π/2 − 1)d ≈ 0.57d, so liquid would be drawn into at least part of the lower gap. Between large blocks it would fill wider gaps, and a liquid-filled opening could relieve their bending at little surface cost. Nearly flat menisci have a radius well above d, and liquid at such a pressure stays out of a gap between large blocks only if the gap is much wider than d.

Both this case and the later ones have the form

ΔE(s) = C/s³ − γw(h − s), (3)

where w is the perimeter saved. Setting the derivative to zero gives

−3C/s⁴ + γw = 0, so s⁴ = 3C/(γw). (4)

The second derivative 12C/s⁵ is positive, so this is a minimum. There C/s³ = γws/3, and

ΔE = γw(s/3 − h + s) = −γw(h − 4s/3). (5)

Contact lowers the energy if and only if s < 3h/4. At the limit the pillars are joined over their top quarter. It is not enough that s be less than h: between 3h/4 and h there is a local minimum, but its energy lies above that of the separated state.

For the pair, C = 3EIg² and w = (π − 2)d. With I = πd⁴/64,

s⁴/h⁴ = 9EIg²/[γ(π − 2)d h⁴] = 9π/[64(π − 2)Λ].

This must be less than (3/4)⁴ = 81/256, hence

Λ > 4π/[9(π − 2)] ≈ 1.22.

Below this value a pair is unfavourable. A square of four has a slightly lower limit: the formulas of section 7 with a = 1 give Λ > 16π/[9(3π − 4)] ≈ 1.03. Pillars so stiff, short or widely spaced that Λ is well below one remain separate in this model.

**3. Two equal blocks**

Now let each partner be a compact block of m × n pillars, with m counted along the direction of approach. The n pillars along the other direction form the seam. The blocks are already held together above some inner junction height, and they join each other above s. I assume that s is not below the inner junction, so that each block is compact wherever it touches the other.

The bending already present inside a block might seem to mix with the new bending. It does not. Write the deflection of pillar i in a block of M = mn pillars, along the direction of approach, as

yᵢ(z) = U(z) + aᵢ(z),

where U is the mean over the block, so that Σaᵢ = 0 at every height. Then

(EI/2)Σ∫(U″ + aᵢ″)² dz
= M(EI/2)∫U″² dz + (EI/2)Σ∫aᵢ″² dz,

because the cross term contains Σaᵢ″ = 0. The inner contacts fix relative deflections aᵢ, while the new seam fixes the mean U above s. The two minimizations are independent. A block shifted by U thus costs M times the energy (1), even though its own junctions lie lower down.

This uses free sliding of neighbouring pillars along their length, which the liquid film is assumed to permit. If contacts transmit shear, a bundle no longer bends as M independent beams and the separation fails.

On the lattice the block centres are mp apart. After joining they are md apart. Each block moves mg/2, and

C = 2mn · 6EI(mg/2)² = 3EIg² m³n. (6)

One factor m counts pillars. The other two come from the square of the distance moved: larger blocks have to travel farther because more gaps must be closed.

For the surface, the hull of an m × n block of touching circles consists of one full circle in its four rounded corners and straight sides of lengths (m − 1)d and (n − 1)d, each twice:

P(m,n) = d[π + 2(m − 1) + 2(n − 1)]. (7)

Joining two such blocks saves

w = 2P(m,n) − P(2m,n)
= d[2π + 4m + 4n − 8 − (π + 4m + 2n − 4)]
= d(2n + π − 4). (8)

For a long seam this is 2nd, the two flat faces that disappear.

The liquid supply must also be considered, since a merger that drew in much liquid could not be compared at fixed volume. The hull area is that of the rectangle through the outer pillar centres, plus a border of width d/2 with rounded corners:

A(m,n) = d²[(m − 1)(n − 1) + (m − 1) + (n − 1) + π/4]
= d²(mn − 1 + π/4).

The pillar sections themselves do not change area. The extra liquid per unit height is therefore

A(2m,n) − 2A(m,n) = d²(1 − π/4),

whatever the length of the seam. The grooves on the two faces were already filled, and only the seam's ends need more. At zero pressure difference, taking this small amount from other flat menisci costs no energy to first order. For large blocks the comparison is practically one at fixed liquid volume.

As a limit, m = n = 1 in (6) and (8) gives C = 3EIg² and w = (π − 2)d, the pair of section 2.

**4. The largest block that still merges**

Insert (6) and (8) into (4):

s⁴ = 9EIg² m³n/[γd(2n + π − 4)]. (9)

The condition s⁴ < 81h⁴/256 becomes

m³n/(2n + π − 4) < (9/256) γd h⁴/(EIg²).

Multiply by (2n + π − 4)/n = 2[1 − (4 − π)/(2n)], then use γd h⁴/(EIg²) = (64/π)Λ:

m³ < (9/128)(64/π)Λ [1 − (4 − π)/(2n)]
= m*³ [1 − (4 − π)/(2n)], (10)

m* = (9Λ/2π)^(1/3). (11)

For a long seam the criterion is m < m*. The seam length has dropped out because both the number of bent pillars and the saved surface are proportional to n. What limits growth is the width of the blocks in the direction in which they must move.

The pair provides another limit. Setting m = n = 1 in (10) gives 1 < (9Λ/2π)(π − 2)/2, which is again Λ > 4π/[9(π − 2)].

**5. Unequal cuts and the maximum cluster**

A cluster could also split into unequal parts of m₁ × n and m₂ × n pillars. Their centres must approach by D = (m₁ + m₂)g/2. If the parts move by U₁ and U₂, with U₁ + U₂ = D, the least value of m₁U₁² + m₂U₂² occurs when m₁U₁ = m₂U₂. Hence

U₁ = m₂D/(m₁ + m₂), U₂ = m₁D/(m₁ + m₂),
m₁U₁² + m₂U₂² = m₁m₂D²/(m₁ + m₂) = m₁m₂(m₁ + m₂)g²/4.

Multiplication by 6EIn gives

C = (3/2)EIg² n m₁m₂(m₁ + m₂), (12)

which returns to (6) for m₁ = m₂ = m. Criterion (10) holds with m³ replaced by m₁m₂(m₁ + m₂)/2.

In a square cluster of side L, every cut has m₁ + m₂ = L and n = L, and saves the same w. The product m₁m₂ is largest in the middle. At a given junction height, the middle seam therefore stores the most bending energy for the same surface. To leading order in large L, joining two equal halves lowers the energy only if L/2 < m*, so the limiting size is

N_max = (2m*)² = 4(9Λ/2π)^(2/3) = (36Λ/π)^(2/3), (13)

where 4 = 8^(2/3) was taken inside the power.

For an off-centre cut, the optimum (4) can lie well below the inner junctions of the larger part, so the seam cannot use it. Placed at the height of the middle seam instead, it saves the same surface for less bending. This comparison holds the other junctions fixed. If the parts may rearrange, the best last seam can lie slightly off centre. For side 18, cutting into 8 and 10 instead of 9 and 9 lowers m₁m₂(m₁ + m₂)/2 from 729 to 720. Such details can shift the limit slightly, and (13) is the limit for equal halves.

For the middle cut, a finite-size detail remains in the assumption that the inner junctions lie no higher than s. The last seam of a square has m = L/2 and n = L. The seam inside each half has the same m but n = L/2, and by (9) its preferred height is slightly greater. The two heights coincide as L grows. At finite L, the last junction must be raised by a small fraction ε above its optimum. From (3), with C = γws⁴/3, the energy of a raised junction contains

γws[(1 + ε)^(−3)/3 + 1 + ε] = γws[4/3 + 2ε² + …].

The linear terms cancel, so the penalty is of second order in ε.

The prefactor in (13) belongs to square packing and straight cuts. That joined pillars keep the square order is an assumption: where the gaps are several diameters wide, a closer packing can have the lower energy. The exponent has a wider basis. For any compact cluster with lubricated contacts, about N pillars move a distance of about √N g when the halves join, while the seam saves a perimeter of about √N d. The balance

N · EI(√N g)²/h³ ~ γ√N d h

gives N^(3/2) ~ Λ.

**6. Why the comparison with upright pillars differs**

Now compare the whole cluster with separate pillars, giving all its contacts one common junction height s. A pillar at lattice position r, measured from the centre in units of p, moves by gr. For an L × L square, each direction contributes L · L(L² − 1)/12 to Σr². With N = L²,

Σr² = N(N − 1)/6,
C = 6EIg² Σr² = EIg² N(N − 1).

For large N the saved perimeter is πdN, since the remaining outer perimeter grows as √N. Equation (4) gives

s⁴ = 3EIg²N/(πγd),

and s < 3h/4 becomes

N < (81/256)(πγd h⁴)/(3EIg²) = (27π/256)(64/π)Λ = 27Λ/4. (14)

This size is proportional to Λ, not Λ^(2/3). Most of the surface energy in this balance was gained when small groups formed, and it would be kept if the cluster divided. Crediting it to the last merger overstates the attraction between the halves. Letting different contacts have different junction heights can only lower the cluster's energy, so (14) does not overestimate the break-even size at large N.

The common junction height also gives a third exponent if one asks for the lowest energy per pillar. Call the break-even size N_b = 27Λ/4, so that s = (3h/4)(N/N_b)^(1/4). The saved perimeter per pillar is πd − 4d/√N to leading order. For large Λ, the part of the energy per pillar that depends on N is then

γdh[4N^(−1/2) + π(N/N_b)^(1/4)].

Setting its derivative to zero,

2N^(−3/2) = (π/4)N^(−3/4)N_b^(−1/4),
N = (8/π)^(4/3) N_b^(1/3).

The optimum grows as Λ^(1/3). Here a larger cluster must raise the junctions of all its pillars, including close neighbours that could stay joined much lower. With junctions at different heights, a merger leaves the lower ones in place, and this permits the larger clusters of (13).

**7. Growth by repeated merging**

Let four a × a blocks join into one of side 2a. Each centre moves ag/2 in both directions, so the squared shift is a²g²/2. With 4a² pillars,

C = 6EI · 4a² · a²g²/2 = 12EIg²a⁴,
w = 4P(a,a) − P(2a,2a) = d(8a + 3π − 12),
s⁴ = 36EIg²a⁴/[γd(8a + 3π − 12)].

For large a this becomes s⁴ = 9EIg²a³/(2γd), the same as (9) for a long seam with m = a. Fourfold merging therefore pays while a < m*, and it stops at a side between m* and 2m*. For large Λ the final number of pillars lies between N_max/4 and N_max, depending on how the sequence of sizes falls relative to m*. Equation (13) is thus an upper limit for squares that grow in this way, not a prediction that every cluster reaches it.

The junction height rises as a^(3/4), a factor of 2^(3/4) ≈ 1.68 per doubling. The result is a hierarchy: small groups join low down, and larger ones near the tips.

**8. A numerical case**

Take round model parameters: E = 100 GPa, γ = 20 mN/m, d = 40 nm, p = 50 nm and h = 2000 nm. Then g = 10 nm and

Λ = (0.020)(2×10⁻⁶)⁴/[(10¹¹)(4×10⁻⁸)³(10⁻⁸)²]
= 3.2×10⁻²⁵/6.4×10⁻²⁸ = 500,
m* = (4500/2π)^(1/3) = 8.95,
N_max = 4(8.95)² ≈ 320.

A real cluster has an integer side. For each side I minimized (3) numerically over s for every straight cut, with C summed over the individual pillars and w taken from the hull perimeters. The largest side stable against all cuts is 17, or 289 pillars. The limiting side 2m* = 17.9 leads one to expect this.

For side 17, cut into 8 and 9 rows, the junction lies at s = 0.726h. Bending costs 12.8 fJ and the seam saves 14.5 fJ, a net gain of 1.7 fJ. For side 18, cut into 9 and 9, s = 0.758h has passed the limit of 0.75h. Bending costs 14.2 fJ and the seam saves 13.6 fJ, so the seam raises the energy by 0.6 fJ. The saved surface has fallen although the seam is longer, because the joined part is shorter.

For side 17 the halves' own junction lies at 1462 nm, slightly above the last seam's optimum of 1451 nm. Raising the last junction to that height costs about 0.004 fJ, which does not affect the conclusion.

Fourfold merging from single pillars gives these energies per pillar, relative to upright pillars:

side 2: s/h = 0.160, −1.71 fJ
side 4: s/h = 0.255, −2.59 fJ
side 8: s/h = 0.419, −2.92 fJ
side 16: s/h = 0.697, −2.94 fJ
side 32: s/h = 1.000, −2.82 fJ

Most of the energy is gained in the first two steps. The step from 8 to 16 gains little, and the next would cost energy. At side 32 the best junction permitted is at the tips, with no joined length left. The listed energy still keeps the tips vertical. Tips that merely touch could tilt: with y″ = 0 at the top, the energy (1) falls to 3EIu²/(2h³), a quarter of its value at s = h. The last step costs energy either way. The cluster still lies far below upright pillars, yet it would do better as four clusters of side 16. Growth therefore stops at 256 pillars, within the expected range. With one common junction height, the break-even size (14) is about 3400 pillars, ten times N_max. Nested junction heights, as in the list above, make it larger still.

**9. Range of validity**

The slope of the cubic in section 1 is greatest at half height, where it equals 3u/(2s). At the limit of growth u = m*g/2 and s = 3h/4, so the last merger contributes a slope of

m*g/h = [9γhg/(2πEd³)]^(1/3).

Linear beam theory thus needs γhg ≪ Ed³. In the example this slope is 0.045. For a corner pillar, multiplying by √2 for the diagonal and adding the peak slopes of all four favourable mergers, as if they occurred at one height, gives an upper estimate of 0.19. Its square is below 0.04, so the small-slope approximation is reasonable here.

Strength sets a stricter limit. By the cubic of section 1, a merger with shift u adds a surface strain of (d/2)(6u/s²) = 3ud/s² at the foot of the pillar. For a corner pillar u = ag/√2, and the four favourable mergers of section 8 add up to a strain of about 0.023. With E = 100 GPa this is a stress of 2.3 GPa, at which many materials would yield or break. The result applies only to pillars that stay elastic.

Doubling the height at fixed d and g multiplies N_max by 2^(8/3) ≈ 6.3. If all lengths shrink by a common factor λ < 1, then Λ grows as 1/λ and N_max as λ^(−2/3): within the model, the same pattern made smaller forms clusters of more pillars. This holds only while the pillars stay elastic and the slopes small, since the foot strain of a given merger grows as λ^(−1/2).

The result fails when Λ is of order one and clusters contain only a few pillars. Criterion (10) alone is not enough there, because the halves may themselves be unfavourable. For two pairs (m = 1, n = 2) it gives Λ > 8/9, while a square of four lies below separate pillars only for Λ > 1.03. The result also does not cover partial wetting, strongly curved menisci, a yielding base, or adhesion between solids after the last liquid has gone. Liquid in the gaps below the junctions is left out too, which requires m*g ≫ d.

Contact above the junctions is more demanding still. Let a seam with nd ≫ m*g open by a small liquid-filled width δ. The bending energy falls by 2Cδ/(m*g s³), which at s = 3h/4 equals γndhδ/(m*g). Over the joined area ndh/4, a suction of at least 4γ/(m*g) must oppose this, so the menisci need a radius below m*g/4. This is necessary but not sufficient. The bending moment of the cubic drops abruptly to zero at s, which a finite suction cannot enforce, so the seam peels open from its lower end. To keep that opening short, the radius must be far smaller than m*g/4. Nearly flat menisci then require m*g to exceed d by a very large factor. Suppose, for instance, that the radius is 5d and also 0.01 m*g. Then m*g = 500d, and a slope m*g/h of 0.05 requires h = 10⁴ d. Ordinary etched pillars are far less slender, so for them (13) is an idealized limit and not a design rule. In the example m*g ≈ 90 nm is only about twice d, and the widest gap below the last seam of the side-16 cluster is about 42 nm, roughly one pillar diameter. Liquid could fill such a gap or open the last seam, so the numbers of section 8 illustrate the model and are not predictions for a real array. Finally, it compares energies and says nothing about rates. The local minimum between 3h/4 and h can hold a cluster above the limit together, and fast drying can leave smaller ones unmerged.

Numerical values quoted here were computed with a short program.
